# Wolff's Ionization Coefficient and Its Crossover to Shockley's Law

An ionization coefficient extrapolated to a field where it is not known depends on the assumed law. Take the coefficients calculated below for fields of 0.3 and 0.4 MV/cm, $2.44\times10^4$ and $9.46\times10^4$ per cm. A law $\exp(-\text{constant}/F)$ through these two points gives about $1.6\times10^3$ per cm at 0.2 MV/cm. The formula that produced the points gives $2.0\times10^2$, eight times less. At this field, however, that formula is itself outside its range, as shown below: the same model solved without its approximations gives about $8\times10^2$, between the two, so neither number can be trusted. A straight line on a narrow plot does not say which law holds. That is decided by comparing the energy gained per free path with the phonon energy, the thermal energy and the ionization threshold.

## Assumptions and statement

Carriers of charge magnitude $e$ move in a uniform field $F$. The energy $E$ is measured from the band edge, and $\mu=\cos\theta$, where $\theta$ is the angle between velocity and force. The occupation per state is $f(E,\mu)$, with $f\ll1$.

1. The band is isotropic and parabolic.
2. Collisions occur at rate $v/\lambda$ with constant mean free path $\lambda$, and they randomize the direction. Each emits a phonon of energy $E_r$ with probability $(N+1)/(2N+1)$ or absorbs one with probability $N/(2N+1)$, where $N$ is the phonon occupation. The mean loss per collision is therefore $\delta=E_r/(2N+1)$. Below $E_r$ emission is impossible; the formulas ignore this, while the simulation includes it.
3. A carrier ionizes as soon as it reaches $E_i$ and restarts at $E=0$. The additional carrier is not followed, so the number in the swarm is conserved. The coefficient $\alpha$ is the number of ionizations per carrier per unit drift distance.

Write $\varepsilon=eF\lambda$ for the field energy per free path, and
$$W=\frac{\varepsilon^2}{3\delta},\qquad b=\frac{E_i}{W}=\frac{3\delta E_i}{(eF\lambda)^2}.$$

**Theorem.** (a) To leading order in small anisotropy and small phonon steps, valid for $\varepsilon\gg3E_r$ and $b(E_r/\varepsilon)^2\ll1$,
$$\alpha\lambda=\frac{3\delta}{\varepsilon\,S(b)},\qquad S(b)=\mathrm{Ei}(b)-\ln b-\gamma,$$
where $\mathrm{Ei}$ is the exponential integral and $\gamma$ is Euler's constant. For $b\gg1$ this is Wolff's law,
$$\alpha\lambda\simeq\frac{9\delta^2E_i}{(eF\lambda)^3}\exp\!\left[-\frac{3\delta E_i}{(eF\lambda)^2}\right],$$
and for $b\ll1$ it becomes $\alpha\simeq eF/E_i$.

(b) At energies far above $\varepsilon$ and $E_r$ the distribution falls as $e^{-sE}$, apart from slowly varying factors. With $x=s\varepsilon$ and $r=E_r/\varepsilon$, $s$ is fixed by the one root $0<x<1$ of
$$\frac{(N+1)e^{-rx}+Ne^{rx}}{2N+1}\;\frac{\operatorname{artanh}x}{x}=1 .$$
For cold phonons ($N=0$), $x\to3r$ when $r\ll1$, which is Wolff's exponent, and $x\to1$ when $r\gg1$, which is Shockley's exponent $E_i/(eF\lambda)$.

## Lemma 1: the anisotropic part

*For small anisotropy, $f=f_0(E)+\mu f_1(E)$ with $f_1=-\varepsilon f_0'$.*

*Proof.* The stationary Boltzmann equation is $eF\,\partial f/\partial p_z=(\partial f/\partial t)_{\rm coll}$, with $z$ along the force. Since $\partial E/\partial p_z=v\mu$, the field term acting on $f_0$ is $eFv\mu f_0'$. Collisions remove $\mu f_1$ at rate $v/\lambda$. They return nothing proportional to $\mu$, because the direction after a collision is random. Equating the parts proportional to $\mu$,
$$eFv f_0'=-\frac{v}{\lambda}f_1,$$
which is the claim. Higher harmonics have been dropped. $\square$

The occupation falls with energy, so $f_1>0$ and the swarm drifts along the force.

## Lemma 2: the flux in energy

*Let $g(E)$ be the density of states. The net upward flux of carriers through energy $E$ is*
$$J=-\frac{gv}{\lambda}\left[\frac{\varepsilon^2}{3}f_0'+\delta f_0\right].$$

*Proof.* The field changes a carrier's energy at rate $eFv\mu$. Averaging over directions with $\langle\mu\rangle=0$ and $\langle\mu^2\rangle=1/3$, the field flux is
$$g\,eFv\langle\mu f\rangle=\frac{g\,eFv f_1}{3}=-\frac{gv}{\lambda}\frac{\varepsilon^2}{3}f_0',$$
where $eF=\varepsilon/\lambda$ was used.

Let $R(E)=gvf_0/\lambda$ be the collision rate per unit energy. Emission carries down through $E$ the carriers that collide between $E$ and $E+E_r$. Absorption carries up those that collide between $E-E_r$ and $E$. Expanding $R$ about $E$, the net downward flux is
$$\frac{N+1}{2N+1}\left(E_rR+\frac{E_r^2}{2}R'\right)-\frac{N}{2N+1}\left(E_rR-\frac{E_r^2}{2}R'\right)=\delta R+\frac{E_r^2}{2}R'.$$
The last term is a diffusion in energy caused by the discreteness of the phonons. Its coefficient is smaller than the field coefficient $\varepsilon^2/3$ by the factor $\tfrac32(E_r/\varepsilon)^2$, so it is dropped. Subtracting $\delta R$ from the field flux gives $J$. $\square$

**Remark (origin of $F^{-2}$).** Setting $J=0$ gives $f_0\propto e^{-E/W}$. Random directions make the field produce a diffusion in energy, with a coefficient proportional to $F^2$, while the phonons produce a steady descent. Their ratio is $W\propto F^2$. The factor $gv$ cancels, so this exponent does not depend on the mass or on the shape of an isotropic $E(k)$, provided $\lambda$ and $\delta$ remain constant.

The same solution shows when the lemmas are consistent: $f_1/f_0=\varepsilon/W=3\delta/\varepsilon$ must be small. Since $\delta\le E_r$, the condition $\varepsilon\gg3E_r$ secures both this and the dropping of phonon diffusion. The neglected terms still change the exponent by a relative amount of order $(E_r/\varepsilon)^2$, as part (b) shows for cold phonons, so $\alpha$ itself is accurate only if $b(E_r/\varepsilon)^2\ll1$ as well.

## Proof of part (a)

In a parabolic band $g$ and $v$ are both proportional to $\sqrt E$, so $gv=CE$ with $C$ constant. Carriers enter at $E=0$ and leave at $E_i$, hence $J$ is constant in between. With $\varepsilon^2/3=\delta W$, Lemma 2 reads
$$f_0'+\frac{f_0}{W}=-\frac{J\lambda}{C\delta W}\frac1E .$$
Multiplying by $e^{E/W}$ makes the left side the derivative of $f_0e^{E/W}$. In the two-harmonic description immediate ionization requires $f_0(E_i)=0$. Within about $\varepsilon$ of the threshold, and of $E=0$, the anisotropy is not small; at fixed $b$ the remaining error in $\alpha$ is of order $E_r/\varepsilon$ (for cold phonons and $b=2$, about 6%, 3% and 2% at $r=0.06$, 0.03 and 0.015). Integration from $E$ to $E_i$ then gives
$$f_0(E)=\frac{J\lambda}{C\delta W}\,e^{-E/W}\int_E^{E_i}\frac{e^{E'/W}}{E'}\,dE'.$$
This diverges only logarithmically at $E=0$, so $Ef_0\to0$ there.

The drift flux, carrier density $n$ times drift velocity $v_d$, is
$$nv_d=\int_0^{E_i}\frac{gvf_1}{3}\,dE=-\frac{C\varepsilon}{3}\int_0^{E_i}Ef_0'\,dE=\frac{C\varepsilon}{3}\int_0^{E_i}f_0\,dE .$$
The integration by parts leaves no boundary term, since $Ef_0$ vanishes at both ends. In the remaining integral the order of integration is exchanged: for given $E'$, $E$ runs from 0 to $E'$, and $\int_0^{E'}e^{-E/W}dE=W(1-e^{-E'/W})$. Thus
$$\int_0^{E_i}f_0\,dE=\frac{J\lambda}{C\delta}\int_0^{E_i}\frac{e^{E'/W}-1}{E'}\,dE'=\frac{J\lambda}{C\delta}\int_0^b\frac{e^u-1}{u}\,du .$$
The last integral is $S(b)$. Both have the derivative $(e^b-1)/b$, and both vanish at $b=0$ because $\mathrm{Ei}(b)=\gamma+\ln b+O(b)$. Finally $\alpha=J/(nv_d)$, which gives $\alpha\lambda=3\delta/[\varepsilon S(b)]$.

For $b\gg1$, $S\simeq e^b/b$, so $\alpha\lambda\simeq(3\delta/\varepsilon)\,b\,e^{-b}$. Inserting $b=3\delta E_i/\varepsilon^2$ in the prefactor gives Wolff's law as stated. For $b\ll1$, $S\simeq b$ and $\alpha\lambda\simeq\varepsilon/E_i$. $\square$

**Remark (upper limit).** The result $\alpha=eF/E_i$ is an energy balance: phonon losses are negligible, and each ionization uses the energy gained over a distance $E_i/(eF)$. The exponential therefore dominates the field dependence only for $b\gg1$. Together with the lower limit, and besides $b(E_r/\varepsilon)^2\ll1$, Wolff's law needs
$$3E_r\ll eF\lambda\ll\sqrt{3\delta E_i}.$$

**Remark (measured slopes).** Since $\varepsilon\propto F$ and $b\propto F^{-2}$, differentiating the closed form gives
$$\frac{d\ln\alpha}{d\ln F}=-1+\frac{2(e^b-1)}{S(b)} .$$
The factor $e^{-b}$ alone would give $2b$. At $b=2.76$ the two values are 3.3 and 5.5, so here a slope read as if it came from the bare exponential would give $b=1.7$, which is too small.

## Proof of part (b)

At lower fields the carriers that reach high energy are strongly aligned with the force, and two harmonics are not enough. Far above $\varepsilon$, however, the path is simple. The full field term is
$$eFv\left[\mu\frac{\partial f}{\partial E}+\frac{1-\mu^2}{2E}\frac{\partial f}{\partial\mu}\right],$$
and the second part, the turning of the velocity, is small when $E\gg\varepsilon$. When $E\gg E_r$, the density of states and the speed also change little in one phonon step. Let $\bar f$ be the average of $f$ over directions. Division by $v/\lambda$ gives
$$\varepsilon\mu\frac{\partial f}{\partial E}=-f+\frac{(N+1)\bar f(E+E_r)+N\bar f(E-E_r)}{2N+1}.$$
Insert $f=e^{-sE}\varphi(\mu)$. A phonon step then contributes $e^{-sE_r}=e^{-rx}$ for emission and $e^{rx}$ for absorption. Calling their weighted mean $P(x)$,
$$(1-x\mu)\,\varphi=P\bar\varphi .$$
A positive $\varphi$ requires $x<1$. Dividing by $1-x\mu$ and averaging, with $\tfrac12\int_{-1}^1d\mu/(1-x\mu)=\operatorname{artanh}(x)/x$, gives the stated condition.

There is one positive root. The logarithm of $P$ is convex, being the logarithm of an average of exponentials in $x$. So is the logarithm of $\operatorname{artanh}(x)/x$, which is the average of $e^{x\mu\ell}$ over directions and over path lengths $\ell$ distributed as $e^{-\ell}$. Their sum starts at zero with slope $-\delta/\varepsilon<0$ and rises to infinity as $x\to1$, so it crosses zero once more.

*Cold phonons, small $r$.* With $N=0$ the condition is $e^{rx}=\operatorname{artanh}(x)/x=1+x^2/3+x^4/5+\dots$. Taking logarithms and dividing by $x$,
$$r=\frac x3+\frac{13}{90}x^3+\dots,\qquad x=3r-11.7\,r^3+\dots$$
The inversion follows by inserting $x=3r+cr^3$: the cubic terms cancel if $c/3+27\cdot13/90=0$. Hence $s=(3E_r/\varepsilon^2)(1-3.9E_r^2/\varepsilon^2)$, Wolff's exponent with its first correction.

*Cold phonons, large $r$.* Since $\ln[\operatorname{artanh}(x)/x]$ is convex and vanishes at $x=0$, its ratio to $x$, which equals $r$, increases with $x$. The root $x$ therefore grows with $r$, and the left side $e^{rx}$ becomes large. Then $\operatorname{artanh}x$ must be large and $x\to1$. Then $s=1/(eF\lambda)$. $\square$

**Remark (Shockley's carriers).** As $x\to1$, $\varphi\propto1/(1-x\mu)$ concentrates at $\mu=1$. One phonon costs more than the field supplies in a free path, so a carrier that collides falls behind. Those that ionize have covered a distance of about $E_i/(eF)$ without collision, and the probability of this varies with $E_i$ as $\exp(-E_i/eF\lambda)$. That cold carriers below $E_r$ cannot emit changes the prefactor but not this dependence.

## When one law replaces the other

For cold phonons the two asymptotes, $x=3r$ and $x=1$, meet at
$$eF\lambda=3E_r .$$
The true root lies below both. Term by term, the series of $\operatorname{artanh}(x)/x$, with coefficients $1/(2k+1)$ of $x^{2k}$, is at least that of $e^{x^2/3}$, with coefficients $1/(3^kk!)$. Hence $rx>x^2/3$, or $x<3r$. At the meeting point $x=0.73$ instead of 1, so either law used there overestimates the exponent.

The change is gradual. Define the local power $n=-d\ln s/d\ln F$, which is 2 for Wolff and 1 for Shockley. For cold phonons $n=1.9$ at $eF\lambda=8.3E_r$, $n=1.5$ at $2.8E_r$ and $n=1.1$ at $1.2E_r$. Raising the field thus turns Shockley's law into Wolff's.

**Warm phonons.** Let the field vanish, so that $x\to0$ while $y=rx=sE_r$ stays finite. The condition becomes $(N+1)e^{-y}+Ne^y=2N+1$, or
$$(e^y-1)\,[Ne^y-(N+1)]=0 .$$
The non-trivial root is $e^y=(N+1)/N=e^{E_r/kT}$, so $s=1/kT$: the tail is thermal. At any field $\operatorname{artanh}(x)/x\ge1$ requires $P\le1$, hence $s\le1/kT$. Shockley's law, $x\simeq1$, therefore needs $eF\lambda$ above $kT$, and the cold-phonon values of $n$ limit $eF\lambda$ to about $E_r$ from above. It holds safely for
$$kT\ll eF\lambda\ll E_r ,$$
but the strong inequalities are not necessary: near $x=1$ the condition gives $1-x\simeq2e^{-2/P(1)}$, so a moderately small $P(1)$ suffices. For $E_r/kT=5.4$, $x>0.98$ from $eF\lambda=1.5kT$ up to $E_r$, with $n=1.00$ at the first end and 1.06 at the second. What is needed is $E_r$ several times $kT$, since $P$ cannot fall below $1/\cosh(E_r/2kT)$. Otherwise $n$ falls from 2 towards 0 and passes through 1 without a ballistic regime.

**Comparison with particle simulation.** Three thousand carriers were followed along curved paths with discrete emission of cold phonons, without either expansion used above.

- At $r=0.03$ the simulated $\alpha\lambda$ was 0.0237 for $b=2$ and 0.0050 for $b=4$. The closed form gives 0.0244 and 0.0051.
- At $r=0.3$, thresholds of $7\varepsilon$ and $12\varepsilon$ gave $x=0.71$. The root is 0.69 and Wolff's value is 0.90. Here $\alpha$ was first divided by $E_i$, the factor $gv$ of the diffusive prefactor. Without this division the slope would be 0.60, so the comparison excludes both simple laws but does not fix the root to a few per cent.
- At $r=3$, thresholds of $7\varepsilon$ and $11\varepsilon$ gave 1.00, as Shockley's law requires. No factor was removed, because the probability of a straight flight without collision has no power of $E_i$ in front of its exponential. Sideways motion left by an earlier collision curves the path and adds a slowly varying factor, which changes the slope between these thresholds by only about 2%.

## Example: electrons in GaAs at 300 K

Take the rough values $E_r=36$ meV, $\lambda=5$ nm and $E_i=1.7$ eV. With $kT=25.9$ meV, $N=0.331$ and $\delta=36/1.661=21.7$ meV. At $F=0.4$ MV/cm,
$$\varepsilon=0.200\ \text{eV},\quad W=\frac{0.200^2}{3\times0.02167}=0.615\ \text{eV},\quad b=\frac{1.7}{0.615}=2.76 .$$
Then $S(b)=6.87$, $3\delta/\varepsilon=0.325$ and $\alpha\lambda=0.325/6.87=0.0473$. Dividing by $5\times10^{-7}$ cm gives $\alpha=9.5\times10^4$ per cm, one ionization per 106 nm of drift. The large-$b$ form gives $1.13\times10^5$, 20% more. Shockley's exponent would be 8.5.

The Wolff window runs from 0.22 MV/cm, where $eF\lambda=3E_r$, to 0.66 MV/cm, where $b=1$. This is a factor of three, so the strong inequalities are met only loosely even in the middle. The condition $b(E_r/\varepsilon)^2\ll1$ narrows the window further: this quantity is 0.98 at 0.22 MV/cm, where the closed form is low by more than a factor of two, and 0.28 at 0.3 MV/cm, where it is within 10%. The full tail condition gives an exponent of 2.57 instead of 2.76. The Shockley range would lie between 0.052 and 0.072 MV/cm, too narrow for a regime. At 0.1 MV/cm Wolff's exponent is 44, while $s\le1/\varepsilon$ limits the true one to 34. The closed form is useless there.

**Sizes of neglected effects** at 0.4 MV/cm, each taken alone and relative to the closed form:

- *Discrete phonons and finite flights.* A simulation with the same parameters gives 0.95.
- *Growth of the avalanche.* If the swarm grows as $e^{\alpha z}$, then $f_1=-\lambda(eFf_0'+\alpha f_0)$, $dJ/dE=-\alpha gvf_1/3$, and two carriers restart per ionization, $J(0)=2J(E_i)$. Numerical solution gives 0.75.
- *Soft threshold.* Let the ionization path above $E_i$ equal $\lambda$. The total path is then $\lambda/2$ and, with $gv$ held constant, $f_0\propto e^{-\kappa E}$, where $D\kappa^2-\delta\kappa-1=0$ and $D=\varepsilon^2/6$. Matching the flux at $E_i$ adds $\varepsilon^2(e^b-1)/[3E_i(D\kappa-\delta)]$ to $S$, less a smaller term $\delta/[2(D\kappa-\delta)]$ from the drift flux at and above the edge. The ratio is about 0.8. This overstates the effect: above the edge $f_0$ falls by a factor $e$ within about $0.4\varepsilon$, where the anisotropy is not small. Particle simulation with the same ionization path gives a reduction of only about 8% from the simulated hard-threshold value.
- *Non-parabolicity.* In any isotropic band $gv\propto k^2$. Repeating the proof with $k^2\propto E(1+aE)$ and $a=0.6$ per eV gives 1.13.
- *Collision broadening.* With a rough high-energy mass of half the free-electron mass, $\hbar v/\lambda=0.14$ eV at $E_i$. Lowering the threshold by this amount gives 1.20.
- *Tunnelling.* For a 1.42 eV gap and a two-band barrier with mass 0.067 in both bands, the tunnelling exponent is 44, a transmission of order $10^{-19}$.

**The real material.** Measured electron coefficients in GaAs near this field are, roughly, a few times $10^4$ per cm, so the model is too high by a factor of about three. The phonon energy is typical; $\lambda$ and $E_i$ are effective values. Real GaAs has several valleys and bands, and its scattering rate does not follow $v/\lambda$ with one constant $\lambda$. The result is sensitive to this: at fixed field $d\ln\alpha/d\ln\lambda=-2+2(e^b-1)/S=2.3$, and this slope grows as $\lambda$ shrinks, so a 10% shorter path lowers $\alpha$ by about a quarter. A carrier must also travel about $E_i/(eF)=42$ nm before it can ionize; absorbed phonons shorten this distance only slightly and rarely. In layers not much thicker than this, a coefficient that depends only on the local field loses its meaning, whichever exponential law is chosen. The remaining values are in the numerical output.

## Computed values

```
INPUT (rough, GaAs-like)
T = 300 K, kT = 25.85 meV
phonon energy E_r = 36.0 meV, occupation N = 0.3306
mean loss per collision d = 21.67 meV
mean free path = 5.0 nm, threshold E_i = 1.70 eV
UNIVERSAL CROSSOVER, cold phonons
local power n = 1.9 at eF*lam/E_r = 8.345
local power n = 1.5 at eF*lam/E_r = 2.779
local power n = 1.1 at eF*lam/E_r = 1.167
root x at eF*lam = 3 E_r: 0.7342 (both asymptotes: 1)
PARTICLE SIMULATION, cold phonons
r=0.03, b=2: alpha*lam simulated 0.02367, formula 0.02443, events 14528
r=0.03, b=4: alpha*lam simulated 0.00500, formula 0.00509, events 1723
r=0.3: x simulated 0.706, root 0.692, Wolff 0.900, Shockley 1
r=3.0: x simulated 0.999, root 1.000
EXAMPLE, 300 K: F | eF*lam | b | alpha | n(300 K) | n(cold)
0.1 MV/cm | 0.050 eV | 44.211 | 7.080e-12 /cm | 1.217 | 1.163
0.2 MV/cm | 0.100 eV | 11.053 | 2.044e+02 /cm | 1.619 | 1.500
0.3 MV/cm | 0.150 eV | 4.912 | 2.442e+04 /cm | 1.787 | 1.694
0.4 MV/cm | 0.200 eV | 2.763 | 9.461e+04 /cm | 1.868 | 1.801
0.6 MV/cm | 0.300 eV | 1.228 | 2.495e+05 /cm | 1.936 | 1.900
0.8 MV/cm | 0.400 eV | 0.691 | 3.912e+05 /cm | 1.963 | 1.941
Wolff window: eF*lam = 3 E_r at 0.216 MV/cm, b = 1 at 0.665 MV/cm
Shockley window: eF*lam = kT at 0.0517 MV/cm, = E_r at 0.0720 MV/cm
MAIN CASE F = 0.4 MV/cm
W = 0.6152 eV, f1/f0 = 0.3251, b = 2.7632
Ei(b)-ln b-gamma = 6.8719, alpha*lam = 0.04731
alpha = 9.4611e+04 /cm, 1/alpha = 105.7 nm
large-b form of alpha = 1.1334e+05 /cm
Shockley exponent E_i/(eF*lam) = 8.500
tail exponent s*E_i from full condition = 2.5733
NEGLECTED EFFECTS, main case (ratios to alpha above)
spatial growth of the avalanche: 0.751
soft threshold, ionization path = 1 lam: 0.808
non-parabolicity 0.6 /eV: 1.130
discrete phonons and finite flights (simulation): 0.948, events 50776
collision broadening at E_i (mass 0.5 m_e): 0.144 eV
threshold lowered by that width: 1.203
tunnelling: gap 1.42 eV, mass 0.067 m_e, exponent 44.06, factor 7.33e-20
dead space E_i/(eF) = 42.5 nm
```
